# Period and mean index decrement from two X-ray Bragg orders: a numerical check

```python
"""
Result under test: for a periodic X-ray multilayer, to first order in delta,
    sin(theta_m)^2 = (m*lambda/(2*d))^2 + 2*delta,
so two Bragg orders determine the period d and mean index decrement delta.
theta_m: grazing angle in vacuum; m: order; lambda: vacuum wavelength.
Layer index: n = 1 - decrement + i*absorption, time factor exp(-i*omega*t).
delta is the thickness-weighted mean decrement. Lengths are in nm.
Independent roads: exact Bloch gaps of the lossless two-layer crystal, and
recursive Fresnel reflectivity of a finite absorbing stack (s polarisation).
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar

# Model inputs; layer index 0 is the spacer, index 1 is the metal.
energy_keV = 8.0
period = 7.0
metal_fraction = 0.4
periods = 40
thickness = period * np.array([1 - metal_fraction, metal_fraction])
decrement = np.array([7.5e-6, 2.8e-5])
absorption = np.array([2.0e-7, 2.0e-6])
wavelength = (constants.h * constants.c
              / (energy_keV * 1e3 * constants.e) * 1e9)
wavenumber = 2 * np.pi / wavelength
mean_decrement = np.dot(thickness, decrement) / period
bragg_unit = wavelength / (2 * period)
low, high = 2, 4


def recover(theta_low, theta_high, m_low=low, m_high=high):
    """Period and mean decrement from two grazing angles in radians."""
    x_low, x_high = np.sin(theta_low)**2, np.sin(theta_high)**2
    order_gap = m_high**2 - m_low**2
    d = wavelength / 2 * np.sqrt(order_gap / (x_high - x_low))
    delta = (m_high**2 * x_low - m_low**2 * x_high) / (2 * order_gap)
    return d, delta


def bloch_gap(order, scale=1.0):
    """Centre and half-width in sin(theta)^2 of an exact lossless gap."""
    dec = scale * decrement

    def excess(x):
        qa = wavenumber * np.sqrt(x - 2 * dec[0] + dec[0]**2)
        qb = wavenumber * np.sqrt(x - 2 * dec[1] + dec[1]**2)
        a, b = qa * thickness[0], qb * thickness[1]
        half_trace = (np.cos(a) * np.cos(b)
                      - 0.5 * (qa / qb + qb / qa) * np.sin(a) * np.sin(b))
        return (-1)**order * half_trace - 1

    grid = np.linspace(((order - 0.3) * bragg_unit)**2,
                       ((order + 0.5) * bragg_unit)**2, 20001)
    inside = np.flatnonzero(excess(grid) > 0)
    assert len(inside) > 2
    first, last = inside[0], inside[-1]
    lower = brentq(excess, grid[first - 1], grid[first],
                   xtol=1e-16, rtol=1e-14)
    upper = brentq(excess, grid[last], grid[last + 1],
                   xtol=1e-16, rtol=1e-14)
    return (lower + upper) / 2, (upper - lower) / 2


def reflectivity(theta, with_absorption=True):
    """Recursive Fresnel reflectivity; spacer on top, spacer substrate."""
    theta = np.asarray(theta, dtype=float)
    index = 1 - decrement + 1j * absorption * float(with_absorption)
    q_vacuum = wavenumber * np.sin(theta)
    q = [wavenumber * np.sqrt(n**2 - np.cos(theta)**2 + 0j) for n in index]
    round_trip = [np.exp(2j * q[j] * thickness[j]) for j in range(2)]
    amplitude = np.zeros(theta.shape, dtype=complex)
    below = q[0]
    for _ in range(periods):
        for j in (1, 0):
            fresnel = (q[j] - below) / (q[j] + below)
            at_bottom = (fresnel + amplitude) / (1 + fresnel * amplitude)
            amplitude = at_bottom * round_trip[j]
            below = q[j]
    fresnel = (q_vacuum - below) / (q_vacuum + below)
    amplitude = (fresnel + amplitude) / (1 + fresnel * amplitude)
    return np.abs(amplitude)**2


def peak_angle(order, with_absorption=True):
    """Largest reflectivity in a broad window around one order."""
    grid = np.linspace(np.arcsin((order - 0.3) * bragg_unit),
                       np.arcsin((order + 0.5) * bragg_unit), 4001)
    i = int(np.argmax(reflectivity(grid, with_absorption)))
    assert 0 < i < len(grid) - 1
    result = minimize_scalar(
        lambda t: -float(reflectivity(t, with_absorption)),
        bounds=(grid[i - 1], grid[i + 1]), method="bounded",
        options={"xatol": 1e-10})
    assert result.success
    return result.x


# The law describes exact gap centres up to a quadratic correction.
gaps = {m: bloch_gap(m) for m in (low, high)}
deviation = {m: gaps[m][0] - (m * bragg_unit)**2 - 2 * mean_decrement
             for m in gaps}
half_centre = bloch_gap(low, 0.5)[0]
half_deviation = half_centre - (low * bragg_unit)**2 - mean_decrement
scaling_ratio = deviation[low] / half_deviation
assert 3.6 < scaling_ratio < 4.4
gap_d, gap_delta = recover(*(np.arcsin(np.sqrt(gaps[m][0]))
                             for m in (low, high)))
assert abs(gap_d / period - 1) < 2e-4
assert abs(gap_delta / mean_decrement - 1) < 0.02

# Finite-stack maxima may leave the gap centre, but must stay in the gap.
peaks = {m: peak_angle(m) for m in (2, 3, 4)}
lossless = {m: peak_angle(m, False) for m in (low, high)}
for m in (low, high):
    assert abs(np.sin(peaks[m])**2 - gaps[m][0]) < gaps[m][1]

# Data supplied to the exercise: simulated angles rounded to 0.0001 degree.
data_deg = {m: round(float(np.degrees(peaks[m])), 4) for m in (low, high)}
t_low, t_high = np.radians(data_deg[low]), np.radians(data_deg[high])
x_low, x_high = np.sin(t_low)**2, np.sin(t_high)**2
found_d, found_delta = recover(t_low, t_high)
# Peaks inside their gaps bound the possible error of the inversion.
delta_bound = ((high**2 * gaps[low][1] + low**2 * gaps[high][1])
               / (2 * (high**2 - low**2)))
assert abs(found_delta - mean_decrement) < delta_bound
assert abs(found_d / period - 1) < 0.003
lossless_d, lossless_delta = recover(lossless[low], lossless[high])

# An order not used in the inversion is predicted from the recovered values.
predicted_3 = np.degrees(np.arcsin(np.sqrt(
    (3 * wavelength / (2 * found_d))**2 + 2 * found_delta)))
simulated_3 = np.degrees(peaks[3])
assert abs(predicted_3 - simulated_3) < 0.003

# Error propagation against random samples and a finite common shift.
angle_error_deg = 0.001
angle_error = np.radians(angle_error_deg)
s_low, s_high = np.sin(2 * t_low), np.sin(2 * t_high)
order_gap = high**2 - low**2
sigma_delta = (angle_error * np.hypot(high**2 * s_low, low**2 * s_high)
               / (2 * order_gap))
sigma_d = (found_d * angle_error * np.hypot(s_low, s_high)
           / (2 * (x_high - x_low)))
rng = np.random.default_rng(12)
noise = rng.normal(0, angle_error, (2, 200000))
sample_d, sample_delta = recover(t_low + noise[0], t_high + noise[1])
assert abs(np.std(sample_d) / sigma_d - 1) < 0.02
assert abs(np.std(sample_delta) / sigma_delta - 1) < 0.02
offset_delta = (angle_error * (high**2 * s_low - low**2 * s_high)
                / (2 * order_gap))
shifted_delta = recover(t_low + angle_error, t_high + angle_error)[1]
assert abs((shifted_delta - found_delta) / offset_delta - 1) < 0.01

# Incorrect order labels: one common-factor error and one visible error.
half_label_d, half_label_delta = recover(t_low, t_high, 1, 2)
wrong_delta = recover(t_low, t_high, 2, 3)[1]
assert wrong_delta < 0

print(f"Photon energy: {energy_keV:.1f} keV")
print(f"Wavelength: {wavelength:.6f} nm")
print(f"Model period: {period:.3f} nm; periods: {periods}")
print(f"Spacer, metal thickness: {thickness[0]:.2f}, {thickness[1]:.2f} nm")
print(f"Spacer, metal decrement: {decrement[0]:.2e}, {decrement[1]:.2e}")
print(f"Spacer, metal absorption index: {absorption[0]:.1e},"
      f" {absorption[1]:.1e}")
print(f"Model mean decrement: {mean_decrement:.4e}")
print(f"Critical angle: {np.degrees(np.sqrt(2*mean_decrement)):.4f} deg")
for m in (low, high):
    theta = np.radians(data_deg[m])
    naive_d = m * wavelength / (2 * np.sin(theta))
    bare_angle = np.degrees(np.arcsin(m * bragg_unit))
    print(f"Order {m} given angle: {data_deg[m]:.4f} deg")
    print(f"Order {m} sin squared: {np.sin(theta)**2:.8e}")
    print(f"Order {m} peak reflectivity: {reflectivity(peaks[m]):.4f}")
    print(f"Order {m} angle without refraction: {bare_angle:.4f} deg")
    print(f"Order {m} period from plain Bragg law: {naive_d:.4f} nm")
print(f"Difference of sin squared: {x_high-x_low:.8e}")
print(f"Recovered (lambda/2d)^2: {(x_high-x_low)/order_gap:.8e}")
print(f"Recovered 2 delta: {2*found_delta:.5e}")
print(f"Recovered period: {found_d:.5f} nm")
print(f"Recovered mean decrement: {found_delta:.4e}")
print(f"Period error against model: {100*(found_d/period-1):.4f} %")
print(f"Decrement error against model:"
      f" {100*(found_delta/mean_decrement-1):.2f} %")
print(f"Order 3 predicted angle: {predicted_3:.4f} deg")
print(f"Order 3 simulated angle: {simulated_3:.4f} deg")
print(f"Assumed independent angle error: {angle_error_deg:.3f} deg")
print(f"Resulting period uncertainty: {sigma_d:.5f} nm")
print(f"Resulting decrement uncertainty: {sigma_delta:.2e}")
print(f"Relative decrement uncertainty: {100*sigma_delta/found_delta:.2f} %")
print(f"Decrement change, common +0.001 deg: {offset_delta:.2e}")
print(f"Labels 1,2: period {half_label_d:.5f} nm,"
      f" decrement {half_label_delta:.4e}")
print(f"Labels 2,3: decrement {wrong_delta:.4e}")
print(f"Mean squared decrement: {np.dot(thickness, decrement**2)/period:.2e}")
for m in (low, high):
    shift = np.sin(peaks[m])**2 - gaps[m][0]
    clear_shift = np.sin(lossless[m])**2 - gaps[m][0]
    print(f"Order {m} gap half-width in sin squared: {gaps[m][1]:.3e}")
    print(f"Order {m} gap centre minus law: {deviation[m]:.3e}")
    print(f"Order {m} peak minus gap centre: {shift:.3e}")
    print(f"Order {m} same shift, no absorption: {clear_shift:.3e}")
print(f"Law error ratio on halving decrements: {scaling_ratio:.3f}")
print(f"Decrement from exact gap centres: {gap_delta:.4e}")
print(f"Period from exact gap centres: {gap_d:.5f} nm")
print(f"Decrement from lossless peaks: {lossless_delta:.4e}")
print(f"Period from lossless peaks: {lossless_d:.5f} nm")
print("all assertions hold")
```

Running it gives:

```
Photon energy: 8.0 keV
Wavelength: 0.154980 nm
Model period: 7.000 nm; periods: 40
Spacer, metal thickness: 4.20, 2.80 nm
Spacer, metal decrement: 7.50e-06, 2.80e-05
Spacer, metal absorption index: 2.0e-07, 2.0e-06
Model mean decrement: 1.5700e-05
Critical angle: 0.3211 deg
Order 2 given angle: 1.3076 deg
Order 2 sin squared: 5.20749856e-04
Order 2 peak reflectivity: 0.3199
Order 2 angle without refraction: 1.2686 deg
Order 2 period from plain Bragg law: 6.7914 nm
Order 4 given angle: 2.5579 deg
Order 4 sin squared: 1.99174307e-03
Order 4 peak reflectivity: 0.0943
Order 4 angle without refraction: 2.5379 deg
Order 4 period from plain Bragg law: 6.9453 nm
Difference of sin squared: 1.47099321e-03
Recovered (lambda/2d)^2: 1.22582768e-04
Recovered 2 delta: 3.04188e-05
Recovered period: 6.99893 nm
Recovered mean decrement: 1.5209e-05
Period error against model: -0.0153 %
Decrement error against model: -3.12 %
Order 3 predicted angle: 1.9295 deg
Order 3 simulated angle: 1.9303 deg
Assumed independent angle error: 0.001 deg
Resulting period uncertainty: 0.00416 nm
Resulting decrement uncertainty: 5.91e-07
Relative decrement uncertainty: 3.88 %
Decrement change, common +0.001 deg: 2.72e-07
Labels 1,2: period 3.49946 nm, decrement 1.5209e-05
Labels 2,3: decrement -3.2802e-04
Mean squared decrement: 3.47e-10
Order 2 gap half-width in sin squared: 4.196e-06
Order 2 gap centre minus law: 1.922e-07
Order 2 peak minus gap centre: -9.893e-07
Order 2 same shift, no absorption: -3.366e-07
Order 4 gap half-width in sin squared: 3.140e-06
Order 4 gap centre minus law: 4.831e-08
Order 4 peak minus gap centre: -3.872e-07
Order 4 same shift, no absorption: -1.987e-07
Law error ratio on halving decrements: 3.960
Decrement from exact gap centres: 1.5820e-05
Period from exact gap centres: 7.00034 nm
Decrement from lossless peaks: 1.5629e-05
Period from lossless peaks: 7.00001 nm
all assertions hold
```
